# Equal-free-energy composition and common tangent in hafnia-zirconia solid solutions: a numerical check

```python
"""
Result under test: for two strictly convex free energies gA(x), gB(x), the
composition c of equal free energy lies between the contacts a and b of their
common tangent. Each tangent interval holds exactly one crossing, and each
crossing with unequal slopes has exactly one tangent interval if the end
slopes are infinite, as the ideal mixing entropy makes them.

Symbols: x = Zr fraction on the cation sites; D = gA - gB;
theta = thermal energy; omega = regular-solution interaction energy;
P = free energy at c minus the tangent line at c.
In the example A = monoclinic (M), B = tetragonal (T), energies per cation.
A phase is a tuple (free energy, slope, curvature) of functions of x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import xlogy

KB = const.k / const.e                       # eV/K
HARTREE = const.physical_constants["Hartree energy in eV"][0]
EDGE = 1e-12


def regular_phase(theta, e0, e1, omega):
    def g(x):
        return ((1 - x) * e0 + x * e1 + omega * x * (1 - x)
                + theta * (xlogy(x, x) + xlogy(1 - x, 1 - x)))

    def slope(x):
        return e1 - e0 + omega * (1 - 2 * x) + theta * np.log(x / (1 - x))

    def curvature(x):
        return theta / (x * (1 - x)) - 2 * omega
    return g, slope, curvature


def contact(phase, m):
    return brentq(lambda x: phase[1](x) - m, EDGE, 1 - EDGE, xtol=1e-15)


def common_tangent(A, B, c):
    """Contacts (left, right) of the tangent belonging to the crossing c."""
    if A[1](c) < B[1](c):
        A, B = B, A

    def intercept_difference(m):
        xa, xb = contact(A, m), contact(B, m)
        return (A[0](xa) - m * xa) - (B[0](xb) - m * xb)
    m = brentq(intercept_difference, B[1](c), A[1](c), xtol=1e-15)
    return contact(A, m), contact(B, m), m


def hull_edges(x, ga, gb):
    """Edges of the lower convex hull that join phase A to phase B."""
    y = np.minimum(ga, gb).tolist()
    xs = x.tolist()
    hull = []
    for k in range(len(xs)):
        while len(hull) > 1:
            i, j = hull[-2], hull[-1]
            if ((y[j] - y[i]) * (xs[k] - xs[j])
                    >= (y[k] - y[j]) * (xs[j] - xs[i])):
                hull.pop()
            else:
                break
        hull.append(k)
    a_is_lower = ga < gb
    return [(p, q) for p, q in zip(hull[:-1], hull[1:])
            if a_is_lower[p] != a_is_lower[q]]


# ---- random strictly convex pairs: crossings against geometric hull ----
rng = np.random.default_rng(7)
grid = np.linspace(0, 1, 2001)
ideal = xlogy(grid, grid) + xlogy(1 - grid, 1 - grid)
n_pairs, n_crossings, most_crossings, widths = 150, 0, 0, []
for _ in range(n_pairs):
    pair = []
    for _phase in range(2):
        w0, w1 = rng.uniform(-1, 1), rng.uniform(-0.4, 0.4)
        d0, d1 = rng.uniform(-0.08, 0.08, 2)
        g = (ideal + d0 + d1 * grid
             + grid * (1 - grid) * (w0 + w1 * (1 - 2 * grid)))
        assert np.all(np.diff(g, 2) > 0)
        pair.append(g)
    ga, gb = pair
    count = int(np.sum(np.diff((ga < gb).astype(int)) != 0))
    edges = hull_edges(grid, ga, gb)
    assert len(edges) == count
    for p, q in edges:
        d = (ga - gb)[p:q + 1]
        assert d[0] * d[-1] < 0
        assert np.all(np.diff(d) * np.sign(d[-1]) > 0)
        widths.append(grid[q] - grid[p])
    n_crossings += count
    most_crossings = max(most_crossings, count)
assert most_crossings >= 2 and np.mean(widths) > 10 * grid[1]

# ---- two crossings, two separate tangents (energies in units of theta) ----
two_A = regular_phase(1.0, 0.0, 0.0, 1.0)
two_B = regular_phase(1.0, 0.16, 0.16, 0.0)
two_D = lambda x: two_A[0](x) - two_B[0](x)
c1, c2 = brentq(two_D, 0.01, 0.5), brentq(two_D, 0.5, 0.99)
t1 = sorted(common_tangent(two_A, two_B, c1)[:2])
t2 = sorted(common_tangent(two_A, two_B, c2)[:2])
assert t1[0] < c1 < t1[1] < t2[0] < c2 < t2[1]

# ---- non-convex gB: local common tangent y = 0 without a crossing inside ----
na, nb = 0.3, 0.5
non_A = lambda x: (x - na) ** 2
non_B = lambda x: 10 * (x - nb) ** 2 * (x - 0.4)
non_D = lambda x: non_A(x) - non_B(x)
step = 1e-5
assert abs(non_B(nb)) < 1e-14
assert abs(non_B(nb + step) - non_B(nb - step)) / (2 * step) < 1e-8
assert np.min(np.diff(non_B(grid), 2)) < 0
assert np.all(non_D(np.linspace(na, nb, 2001)) > 0)
outside = brentq(non_D, nb, 1.0)
assert np.all(non_D(np.linspace(0, outside - 1e-6, 4001)) > 0)

# ---- narrow-gap laws with unequal curvatures and a cubic term ----
lim_A = regular_phase(1.0, 0.0, 0.0, 0.0)
lim_c, lim_kB = 0.4, 10.0
lim_kA = lim_A[2](lim_c)
errors = []
for eps in (0.04, 0.02):
    s0, g0 = lim_A[1](lim_c) - eps, lim_A[0](lim_c)
    lim_B = (lambda x: g0 + s0 * (x - lim_c) + lim_kB / 2 * (x - lim_c) ** 2
             + 2 * (x - lim_c) ** 3,
             lambda x: s0 + lim_kB * (x - lim_c) + 6 * (x - lim_c) ** 2,
             lambda x: lim_kB + 12 * (x - lim_c))
    la, lb, _ = common_tangent(lim_A, lim_B, lim_c)
    ratio_law = np.sqrt(lim_kB / lim_kA)
    width_law = eps / np.sqrt(lim_kA * lim_kB)
    errors.append((abs((lim_c - la) / (lb - lim_c) / ratio_law - 1),
                   abs((lb - la) / width_law - 1)))
for e_large, e_small in zip(*errors):
    assert e_small < 0.6 * e_large and e_small < 0.02

# ---- worked example: rough parameters of bulk hafnia-zirconia ----
T_HF, T_ZR = 2000.0, 1450.0                  # K
H_HF, H_ZR = 0.09, 0.06                      # eV
OM_M, OM_T = 0.06, 0.04                      # eV
T_EX = 1700.0                                # K


def phases(T, dcp=0.0):
    """dcp = heat capacity of T minus that of M, in eV/K."""
    def end(h, tt):
        return h * (1 - T / tt) + dcp * (T - tt - T * np.log(T / tt))
    return (regular_phase(KB * T, 0.0, 0.0, OM_M),
            regular_phase(KB * T, end(H_HF, T_HF), end(H_ZR, T_ZR), OM_T))


def solve(T, dcp=0.0):
    M, Te = phases(T, dcp)
    c = brentq(lambda x: M[0](x) - Te[0](x), EDGE, 1 - EDGE, xtol=1e-15)
    a, b, m = common_tangent(M, Te, c)
    assert a < c < b
    return a, c, b, m


def entropy(x):
    return (1 - x) * H_HF / T_HF + x * H_ZR / T_ZR


def t_zero(x):
    return ((1 - x) * H_HF + x * H_ZR
            + (OM_T - OM_M) * x * (1 - x)) / entropy(x)


M, Te = phases(T_EX)
a, c, b, m = solve(T_EX)
D = lambda x: M[0](x) - Te[0](x)
for phase in (M, Te):
    for x in (0.2, c, 0.7):
        h = 1e-4
        fd1 = (phase[0](x + h) - phase[0](x - h)) / (2 * h)
        fd2 = (phase[0](x + h) - 2 * phase[0](x) + phase[0](x - h)) / h**2
        assert abs(fd1 - phase[1](x)) < 1e-7
        assert abs(fd2 - phase[2](x)) < 1e-5
    assert np.all(np.diff(phase[0](grid), 2) > 0)

fine = np.linspace(0, 1, 40001)
edges = hull_edges(fine, M[0](fine), Te[0](fine))
assert len(edges) == 1
hull_a, hull_b = fine[edges[0][0]], fine[edges[0][1]]
assert abs(hull_a - a) < 2 * fine[1] and abs(hull_b - b) < 2 * fine[1]

penalty = M[0](c) - (M[0](a) + m * (c - a))
int_M = quad(lambda t: (c - t) * M[2](t), a, c)[0]
int_T = quad(lambda t: (t - c) * Te[2](t), c, b)[0]
assert abs(int_M / penalty - 1) < 1e-7
assert abs(int_T / penalty - 1) < 1e-7
kM, kT = M[2](c), Te[2](c)
slope_gap = M[1](c) - Te[1](c)
width_estimate = slope_gap / np.sqrt(kM * kT)
assert abs(width_estimate / (b - a) - 1) < 0.02

table = []
for T in (1500.0, 1600.0, 1800.0, 1900.0):
    row = solve(T)
    assert abs(t_zero(row[1]) - T) < 1e-6
    table.append((T,) + row[:3])
assert abs(t_zero(c) - T_EX) < 1e-6

# Film-anneal temperature: M is lower at every composition, so no tangent.
T_ANNEAL = 700.0
M7, T7 = phases(T_ANNEAL)
assert np.all(np.diff(M7[0](grid), 2) > 0)
assert np.all(np.diff(T7[0](grid), 2) > 0)
gap700 = np.min(T7[0](grid) - M7[0](grid))
assert gap700 > 0 and not hull_edges(grid, M7[0](grid), T7[0](grid))

# Loss of convexity of M on cooling: formula, tested on the sampled curve.
T_convex = OM_M / (2 * KB)
for factor, convex in ((1.01, True), (0.99, False)):
    curve = phases(factor * T_convex)[0][0](grid)
    assert bool(np.all(np.diff(curve, 2) > 0)) == convex

# A barrier charged only to the diffusionless path shifts its start.
margin_a, margin_b = -D(a), D(b)
barrier = 0.001                              # eV
start_cool = brentq(lambda x: -D(x) - barrier, EDGE, 1 - EDGE)
start_heat = brentq(lambda x: D(x) - barrier, EDGE, 1 - EDGE)
assert barrier > max(margin_a, margin_b)
assert start_cool < a and start_heat > b

# ---- sizes of neglected effects, from rough inputs ----
vol_nm3, bulk_GPa, dvol = 0.035, 200.0, 0.03
dgamma, d_bulk_nm, d_film_nm = 0.3, 1.0e4, 10.0
field_MVcm, deps, pol_uCcm2 = 1.0, 20.0, 20.0
dcp_kB, diff_cm2s, time_s = 0.5, 1e-15, 10.0
vol, field = vol_nm3 * 1e-27, field_MVcm * 1e8
strain_eV = 0.5 * bulk_GPa * 1e9 * dvol**2 * vol / const.e
surf_bulk = 6 * dgamma / (d_bulk_nm * 1e-9) * vol / const.e
surf_film = 6 * dgamma / (d_film_nm * 1e-9) * vol / const.e
diel_eV = 0.5 * const.epsilon_0 * deps * field**2 * vol / const.e
polar_eV = pol_uCcm2 * 1e-2 * field * vol / const.e
undercooling = strain_eV / entropy(c)
a_cp, c_cp, b_cp, _ = solve(T_EX, dcp_kB * KB)
diff_nm = np.sqrt(diff_cm2s * time_s) * 1e7

print(f"random convex pairs: {n_pairs}, crossings: {n_crossings}")
print(f"most crossings in one pair: {most_crossings}")
print(f"two-crossing case, first a,c,b: {t1[0]:.4f} {c1:.4f} {t1[1]:.4f}")
print(f"two-crossing case, second a,c,b: {t2[0]:.4f} {c2:.4f} {t2[1]:.4f}")
print(f"non-convex case: contacts {na}, {nb}; crossing {outside:.4f}")
print(f"narrow-gap errors, ratio: {errors[0][0]:.5f} -> {errors[1][0]:.5f}")
print(f"narrow-gap errors, width: {errors[0][1]:.5f} -> {errors[1][1]:.5f}")
print(f"rough M-T temperatures Hf, Zr: {T_HF:.0f}, {T_ZR:.0f} K")
print(f"rough M-T enthalpies Hf, Zr: {H_HF}, {H_ZR} eV")
print(f"assumed interactions M, T: {OM_M}, {OM_T} eV")
print(f"example temperature: {T_EX:.0f} K; theta = {KB*T_EX:.5f} eV")
print(f"T minus M, pure Hf end: {Te[0](0.0)*1e3:.3f} meV")
print(f"T minus M, pure Zr end: {Te[0](1.0)*1e3:.3f} meV")
print(f"monoclinic contact a = {a:.5f}")
print(f"equal-free-energy composition c = {c:.5f}")
print(f"tetragonal contact b = {b:.5f}")
print(f"hull contacts: {hull_a:.5f}, {hull_b:.5f}")
print(f"common slope m = {m:.6f} eV")
print(f"slopes at c, M and T: {M[1](c):.6f}, {Te[1](c):.6f} eV")
print(f"curvatures at c, M and T: {kM:.5f}, {kT:.5f} eV")
print(f"slope difference at c = {slope_gap:.6f} eV")
print(f"width b-a = {b-a:.5f}; narrow-gap law {width_estimate:.5f}")
print(f"P = {penalty*1e3:.5f} meV = {penalty/HARTREE:.4e} hartree")
print(f"P integrals M, T: {int_M*1e3:.5f}, {int_T*1e3:.5f} meV")
print(f"margins |D(a)|, D(b): {margin_a*1e3:.4f}, {margin_b*1e3:.4f} meV")
for T, ra, rc, rb in table:
    print(f"{T:.0f} K: a,c,b = {ra:.5f} {rc:.5f} {rb:.5f}")
print(f"{T_ANNEAL:.0f} K: least T minus M = {gap700*1e3:.3f} meV")
print(f"M loses convexity below {T_convex:.1f} K")
print(f"barrier {barrier*1e3:.1f} meV: start on cooling x = {start_cool:.5f}")
print(f"same barrier: start on heating x = {start_heat:.5f}")
print(f"rough volume per cation {vol_nm3} nm3; modulus {bulk_GPa:.0f} GPa")
print(f"clamped volume strain {dvol}: {strain_eV*1e3:.2f} meV")
print(f"undercooling at c to transform a whole clamped grain: {undercooling:.0f} K")
print(f"rough surface-energy difference: {dgamma} J/m2")
print(f"surface term, {d_bulk_nm:.0f} nm grain: {surf_bulk*1e3:.4f} meV")
print(f"surface term, {d_film_nm:.0f} nm grain: {surf_film*1e3:.2f} meV")
print(f"field {field_MVcm} MV/cm; permittivity difference {deps:.0f}")
print(f"dielectric field term: {diel_eV*1e3:.3f} meV")
print(f"polar phase at {pol_uCcm2:.0f} uC/cm2: {polar_eV*1e3:.2f} meV")
print(f"heat-capacity difference {dcp_kB} kB per cation (assumed)")
print(f"with it a,c,b = {a_cp:.5f} {c_cp:.5f} {b_cp:.5f}")
print(f"assumed cation diffusivity {diff_cm2s:.0e} cm2/s, {time_s:.0f} s")
print(f"cation diffusion length: {diff_nm:.2f} nm")
print("finished without a failed check")
```

Printed output:

```
random convex pairs: 150, crossings: 138
most crossings in one pair: 2
two-crossing case, first a,c,b: 0.1439 0.2000 0.2552
two-crossing case, second a,c,b: 0.7448 0.8000 0.8561
non-convex case: contacts 0.3, 0.5; crossing 0.7383
narrow-gap errors, ratio: 0.00009 -> 0.00004
narrow-gap errors, width: 0.00153 -> 0.00076
rough M-T temperatures Hf, Zr: 2000, 1450 K
rough M-T enthalpies Hf, Zr: 0.09, 0.06 eV
assumed interactions M, T: 0.06, 0.04 eV
example temperature: 1700 K; theta = 0.14649 eV
T minus M, pure Hf end: 13.500 meV
T minus M, pure Zr end: -10.345 meV
monoclinic contact a = 0.34291
equal-free-energy composition c = 0.37053
tetragonal contact b = 0.39778
hull contacts: 0.34290, 0.39778
common slope m = -0.076422 eV
slopes at c, M and T: -0.062097, -0.091121 eV
curvatures at c, M and T: 0.50809, 0.54809 eV
slope difference at c = 0.029024 eV
width b-a = 0.05487; narrow-gap law 0.05500
P = 0.19923 meV = 7.3217e-06 hartree
P integrals M, T: 0.19923, 0.19923 meV
margins |D(a)|, D(b): 0.8169, 0.7760 meV
1500 K: a,c,b = 0.76186 0.77291 0.78334
1600 K: a,c,b = 0.51268 0.53825 0.56256
1800 K: a,c,b = 0.20980 0.23166 0.25406
1900 K: a,c,b = 0.09802 0.10997 0.12261
700 K: least T minus M = 31.034 meV
M loses convexity below 348.1 K
barrier 1.0 meV: start on cooling x = 0.33686
same barrier: start on heating x = 0.40584
rough volume per cation 0.035 nm3; modulus 200 GPa
clamped volume strain 0.03: 19.66 meV
undercooling at c to transform a whole clamped grain: 450 K
rough surface-energy difference: 0.3 J/m2
surface term, 10000 nm grain: 0.0393 meV
surface term, 10 nm grain: 39.32 meV
field 1.0 MV/cm; permittivity difference 20
dielectric field term: 0.193 meV
polar phase at 20 uC/cm2: 4.37 meV
heat-capacity difference 0.5 kB per cation (assumed)
with it a,c,b = 0.31051 0.33772 0.36481
assumed cation diffusivity 1e-15 cm2/s, 10 s
cation diffusion length: 1.00 nm
finished without a failed check
```
